# When the total scattering rate is exact in anisotropic bands: a program that tests the result

```python
# RESULT UNDER TEST
# Linear Boltzmann equation for elastic scattering:
#     G(k) g(k) - sum_k' W(k'->k) g(k') = source(k),  G(k) = sum_k' W(k->k').
# If W is reciprocal and equally large into k' and -k', the in-scattering sum
# vanishes for every odd g, and g = source/G is exact for an odd source,
# however anisotropic the band and the rate are.
# Symbols: W rate density, G total out-rate, g deviation from equilibrium,
# v velocity, weights = density-of-states measure of points on an energy shell.
# Grids hold no inversion partners, so no sum cancels in pairs k, -k.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gamma as gamma_function


def solve_full(in_matrix, out_rate, weights, source):
    """Full solution with zero net particle number on the shell."""
    scale = out_rate.mean() / weights.sum()
    pin = scale * np.outer(np.ones(len(weights)), weights)
    return np.linalg.solve(np.diag(out_rate) - in_matrix + pin, source)


# ---------- lattice model: tilted anisotropic band, energies in hopping units
hop_x, hop_y, hop_diag, shell_energy = 1.0, 0.6, 0.3, -2.0
n_points = 161


def band(kx, ky):
    return (-2 * hop_x * np.cos(kx) - 2 * hop_y * np.cos(ky)
            - 2 * hop_diag * np.cos(kx + ky))


angle = 2 * np.pi * (np.arange(n_points) + 0.3) / n_points
radius = np.array([brentq(lambda r: band(r * np.cos(a), r * np.sin(a))
                          - shell_energy, 1e-6, 2.2, xtol=1e-14)
                   for a in angle])
k = np.column_stack([radius * np.cos(angle), radius * np.sin(angle)])
tilt = 2 * hop_diag * np.sin(k.sum(axis=1))
vel = np.column_stack([2 * hop_x * np.sin(k[:, 0]) + tilt,
                       2 * hop_y * np.sin(k[:, 1]) + tilt])
radial_slope = np.cos(angle) * vel[:, 0] + np.sin(angle) * vel[:, 1]
assert radial_slope.min() > 0
wt = radius / radial_slope / (2 * np.pi * n_points)

sites = np.array([[0, 0], [1, 0], [-1, 0], [0, 1], [0, -1]])
site_shift, bond_x, bond_y, neighbour_shift = 0.8, 0.5, -0.3, 0.4
compact = np.zeros((5, 5))
compact[0, 0] = site_shift
compact[0, 1:3] = compact[1:3, 0] = bond_x
compact[0, 3:5] = compact[3:5, 0] = bond_y
extended = np.diag([site_shift] + [neighbour_shift] * 4)


def golden_rule(potential, k_from, k_to):
    wave_from = np.exp(1j * k_from @ sites.T)
    wave_to = np.exp(1j * k_to @ sites.T)
    return 2 * np.pi * np.abs(wave_from.conj() @ potential @ wave_to.T)**2


def analyse(potential):
    rate = golden_rule(potential, k, k)
    flipped = golden_rule(potential, k, -k)
    unevenness = np.abs(rate - flipped).max() / rate.max()
    out = rate @ wt
    odd = np.column_stack([vel, vel[:, 0]**3, np.sin(k[:, 0] + 2 * k[:, 1])])
    in_part = (rate * wt) @ odd
    size = (rate * wt) @ np.abs(odd)
    leftover = np.abs(in_part / size).max()
    full = solve_full(rate * wt, out, wt, vel)
    simple = vel / out[:, None]
    sigma_full = vel.T @ (wt[:, None] * full)
    sigma_simple = vel.T @ (wt[:, None] * simple)
    error = np.abs(full - simple).max() / np.abs(full).max()
    projection = (rate * (vel @ vel.T)) @ wt / (vel**2).sum(axis=1)
    transport_gap = np.abs(projection / out).max()
    return (unevenness, leftover, error, sigma_full, sigma_simple,
            out, rate, transport_gap)


even_case = analyse(compact)
uneven_case = analyse(extended)
cosines = np.cos(k)
amplitude = (site_shift
             + 2 * bond_x * (cosines[:, None, 0] + cosines[None, :, 0])
             + 2 * bond_y * (cosines[:, None, 1] + cosines[None, :, 1]))
assert np.allclose(even_case[6], 2 * np.pi * amplitude**2, atol=1e-10)
assert even_case[0] < 1e-12
assert even_case[1] < 1e-9
assert even_case[2] < 1e-8
assert even_case[7] < 1e-8
assert uneven_case[0] > 0.05
assert uneven_case[1] > 0.05
assert uneven_case[2] > 0.05
# zero modes of the collision operator carry no current
collision = np.diag(even_case[5]) - even_case[6] * wt
_, singular, right = np.linalg.svd(collision)
assert singular[-1] / singular[0] < 1e-10
assert singular[-2] / singular[0] > 1e-5
assert np.abs(vel.T @ (wt * right[-1])).max() < 1e-9

# ---------- six states without reciprocity: pairs 0,1,2, each with + and -
# the + member hops to either state of the next pair, the - member to the last
hop_rate = np.zeros((6, 6))
for pair in range(3):
    for member, step in ((0, 1), (1, -1)):
        target = (pair + step) % 3
        hop_rate[2 * pair + member, 2 * target:2 * target + 2] = 1.0
partner = np.array([1, 0, 3, 2, 5, 4])
six_out = hop_rate.sum(axis=1)
assert np.array_equal(hop_rate, hop_rate[:, partner])
assert np.array_equal(six_out, hop_rate.sum(axis=0))
six_vel = np.array([1.0, -1.0, 0.4, -0.4, -0.7, 0.7])
six_in = hop_rate.T @ six_vel
six_full = solve_full(hop_rate.T, six_out, np.ones(6), six_vel)
six_current_full = six_vel @ six_full
six_current_simple = six_vel @ (six_vel / six_out)
six_even = 0.5 * (six_full + six_full[partner])
assert np.abs(six_in).max() > 0.1
assert np.abs(six_even).max() > 0.01
assert abs(six_current_full / six_current_simple - 1) < 1e-12

# ---------- silicon electrons, rough typical parameters
hbar, kB, qe, m0 = const.hbar, const.k, const.e, const.m_e
temperature = 100.0
mass_l, mass_t = 0.92 * m0, 0.19 * m0
mass_d = (mass_l * mass_t**2)**(1 / 3)
mass_c = 3 / (1 / mass_l + 2 / mass_t)
xi_ev, density, speed_l, speed_t = 9.0, 2330.0, 9.0e3, 5.4e3
xi = xi_ev * qe
kT = kB * temperature
kernel = 2 * np.pi / hbar * xi**2 * kT / (density * speed_l**2)


def states(energy):
    """Density of states per volume, one spin and one valley."""
    return (2 * mass_d)**1.5 * np.sqrt(energy) / (4 * np.pi**2 * hbar**3)


def direction_grid(n_u, n_phi):
    u, wu = np.polynomial.legendre.leggauss(n_u)
    phi = 2 * np.pi * np.arange(n_phi) / n_phi
    uu, pp = np.meshgrid(u, phi, indexing="ij")
    s = np.sqrt(1 - uu**2)
    n = np.column_stack([(s * np.cos(pp)).ravel(), (s * np.sin(pp)).ravel(),
                         uu.ravel()])
    return n, np.repeat(wu, n_phi) * 2 * np.pi / n_phi


masses = np.array([mass_t, mass_t, mass_l])
unit, solid = direction_grid(24, 7)


def ellipsoid_shell(energy):
    inverse_mass = (unit**2 / masses).sum(axis=1)
    q = np.sqrt(2 * energy / inverse_mass) / hbar
    slope = hbar**2 * q * inverse_mass
    return (hbar * q[:, None] * unit / masses,
            solid * q**2 / slope / (8 * np.pi**3))


rate_kT = (np.sqrt(2) * mass_d**1.5 * xi**2 * kT * np.sqrt(kT)
           / (np.pi * hbar**4 * density * speed_l**2))
assert abs(kernel * ellipsoid_shell(kT)[1].sum() / rate_kT - 1) < 1e-7
tau_kT = 1 / rate_kT
tau_mean = tau_kT / gamma_function(2.5)
mu_l, mu_t, mu = (qe * tau_mean / m * 1e4 for m in (mass_l, mass_t, mass_c))

# mobility from full collision matrices on many energy shells
node, node_wt = np.polynomial.legendre.leggauss(24)
root_x, root_wt = 3 * (node + 1), 3 * node_wt
top, bottom = np.zeros(3), 0.0
for y, wy in zip(root_x, root_wt):
    v_shell, w_shell = ellipsoid_shell(y**2 * kT)
    n_shell = len(w_shell)
    in_matrix = kernel * np.outer(np.ones(n_shell), w_shell)
    g_shell = solve_full(in_matrix, in_matrix.sum(axis=1), w_shell, v_shell)
    boltzmann = wy * 2 * y * np.exp(-y**2)
    top += boltzmann * (w_shell[:, None] * v_shell * g_shell).sum(axis=0)
    bottom += boltzmann * w_shell.sum()
mu_matrix = qe / kT * top / bottom * 1e4
assert np.allclose(mu_matrix, [mu_t, mu_t, mu_l], rtol=1e-5)
assert abs(mu_matrix.mean() / mu - 1) < 1e-5

# neglected: deformation potential that depends on phonon direction
# (published values of Xi_d differ even in sign; with -6 eV instead of 1 eV
# both mobility errors of the total-rate solution change direction)
xi_d, xi_u = 1.0, 9.0


def direction_effect(n_u, n_phi):
    n, w = direction_grid(n_u, n_phi)
    q = n * np.sqrt(masses / m0)
    v = n / np.sqrt(masses / m0)
    diff = q[:, None, :] - q[None, :, :]
    length2 = (diff**2).sum(axis=2)
    np.fill_diagonal(length2, 1.0)
    c2 = diff[:, :, 2]**2 / length2
    rate = ((xi_d + xi_u * c2)**2 / speed_l**2
            + xi_u**2 * c2 * (1 - c2) / speed_t**2)
    # direction is undefined at zero transfer: use the row average there
    np.fill_diagonal(rate, rate.mean(axis=1))
    out = rate @ w
    g = solve_full(rate * w, out, w, v)
    full = (w[:, None] * v * g).sum(axis=0)
    simple = (w[:, None] * v**2 / out[:, None]).sum(axis=0)
    return simple[2] / full[2], simple[0] / full[0]


aniso = direction_effect(26, 41)
# discontinuous kernel at zero transfer: convergence is only algebraic
assert np.allclose(aniso, direction_effect(18, 29), rtol=0.02)

# neglected: phonon energy (spherical band of mass mass_d, electron at kT)
k_th = np.sqrt(2 * mass_d * kT) / hbar


def inelastic_ratio(speed):
    a = 2 * hbar * speed * k_th / kT
    b = mass_d * speed / (hbar * k_th)
    absorb = quad(lambda x: x**2 / np.expm1(a * x), 0, 1 + b)[0]
    emit = quad(lambda x: x**2 * (1 + 1 / np.expm1(a * x)), 0, 1 - b)[0]
    return a * (absorb + emit)


assert abs(inelastic_ratio(speed_l / 1000) - 1) < 1e-3
phonon_ratio = 2 * hbar * speed_l * k_th / kT

# neglected: intervalley absorption, three modes only; with further modes near
# 12, 18 and 59 meV it adds about 8 per cent to the acoustic rate at kT
# (phonon meV, coupling eV/cm, valleys)
intervalley_modes = [(62.0, 11e8, 1), (47.0, 2e8, 4), (19.0, 0.3e8, 4)]
intervalley = 0.0
for mev, coupling, valleys in intervalley_modes:
    quantum = mev * 1e-3 * qe
    assert quantum > kT  # no emission by an electron of energy kT
    intervalley += (valleys * np.pi * (coupling * 100 * qe)**2 * hbar
                    / (density * quantum) / np.expm1(quantum / kT)
                    * states(kT + quantum))

# neglected: ionized donors, screened Coulomb potential in Born approximation
# (a rough estimate: e^2/(4 pi eps hbar v) is about 1.9 at kT, not small, and
# the total cross-section is wider than the donor spacing)
donors_cm3, permittivity = 1e13, 11.7
eps = permittivity * const.epsilon_0
screen2 = qe**2 * donors_cm3 * 1e6 / (eps * kT)
ratio_b = screen2 / (2 * k_th**2)


def angle_average(power):
    return 0.5 * quad(lambda y: np.exp((power + 1) * y)
                      / (np.exp(y) + ratio_b)**2, -40, np.log(2),
                      points=[np.log(ratio_b)], limit=200)[0]


assert abs(angle_average(0) * ratio_b * (2 + ratio_b) - 1) < 1e-6
coulomb = (2 * np.pi / hbar * donors_cm3 * 1e6 * (qe**2 / eps)**2
           * states(kT) / (4 * k_th**4))
donor_total = coulomb * angle_average(0)
donor_momentum = coulomb * angle_average(1)
assert donor_total > 100 * donor_momentum

# neglected: degeneracy, nonparabolicity, heating by the field
band_density = 12 * (mass_d * kT / (2 * np.pi * hbar**2))**1.5 * 1e-6
nonparabolicity, field = 0.5, 1.0
drift = mu * field

print("LATTICE MODEL (energies in units of hop_x, hbar = 1)")
print(f"hoppings x, y, diagonal: {hop_x}, {hop_y}, {hop_diag}")
print(f"shell energy: {shell_energy}; contour points: {n_points}")
print(f"site shift, bond changes x, y: {site_shift}, {bond_x}, {bond_y}")
print(f"neighbour shift of extended impurity: {neighbour_shift}")
spread = even_case[5].max() / even_case[5].min()
print(f"largest/smallest total rate, compact: {spread:.3f}")
for name, case in (("compact", even_case), ("extended", uneven_case)):
    print(f"{name}: change of W under k'->-k' / max W: {case[0]:.2e}")
    print(f"{name}: largest relative in-scattering of odd g: {case[1]:.2e}")
    print(f"{name}: error of total-rate distribution: {case[2]:.2e}")
    ratios = np.diag(case[4]) / np.diag(case[3])
    print(f"{name}: total-rate/full conductivity xx, yy: "
          f"{ratios[0]:.4f}, {ratios[1]:.4f}")
print("SIX STATES WITHOUT RECIPROCITY (dimensionless)")
print("velocities:", six_vel)
print("in-scattering of this odd distribution:", np.round(six_in, 3))
print("even part of full solution:", np.round(six_even, 4))
print(f"current, full and total-rate: {six_current_full:.6f}, "
      f"{six_current_simple:.6f}")
print("SILICON ELECTRONS (rough typical parameters)")
print(f"temperature: {temperature:.0f} K; kT: {kT / qe * 1e3:.3f} meV")
print(f"masses long., transv.: {mass_l / m0:.2f}, {mass_t / m0:.2f} m0")
print(f"masses density, conductivity: {mass_d / m0:.4f}, "
      f"{mass_c / m0:.4f} m0")
print(f"deformation potential: {xi_ev:.1f} eV")
print(f"mass density: {density / 1000:.2f} g/cm3")
print(f"sound speeds long., transv.: {speed_l * 100:.2e}, "
      f"{speed_t * 100:.2e} cm/s")
print(f"total rate at E = kT: {rate_kT:.4e} 1/s")
print(f"lifetime at kT, energy-weighted mean: {tau_kT * 1e12:.3f}, "
      f"{tau_mean * 1e12:.3f} ps")
print(f"mobility long., transv.: {mu_l:.0f}, {mu_t:.0f} cm2/Vs")
print(f"mobility averaged over valleys: {mu:.0f} cm2/Vs")
print(f"same from full matrices: {mu_matrix.mean():.0f} cm2/Vs")
print("NEGLECTED EFFECTS")
print(f"directional potentials Xi_d, Xi_u: {xi_d:.1f}, {xi_u:.1f} eV")
print(f"then total-rate/full mobility long., transv.: "
      f"{aniso[0]:.2f}, {aniso[1]:.2f}")
print(f"backscattering phonon energy / kT: {phonon_ratio:.3f}")
print(f"inelastic/elastic total rate at kT: {inelastic_ratio(speed_l):.3f}")
for mev, coupling, valleys in intervalley_modes:
    print(f"intervalley: {mev:.0f} meV, {coupling:.1e} eV/cm, "
          f"{valleys} final valleys")
print(f"these three modes/acoustic rate at kT: {intervalley / rate_kT:.4f}")
print(f"donors: {donors_cm3:.0e} 1/cm3; permittivity: {permittivity}")
print(f"Born donor momentum-loss/acoustic rate at kT: {donor_momentum / rate_kT:.4f}")
print(f"Born donor total/acoustic rate at kT: {donor_total / rate_kT:.1f}")
print(f"Born donor total/momentum-loss rate at kT: {donor_total / donor_momentum:.0f}")
print(f"electron density/band density: {donors_cm3 / band_density:.1e}")
print(f"nonparabolicity {nonparabolicity} 1/eV, times kT: "
      f"{nonparabolicity * kT / qe:.4f}")
print(f"field: {field:.1f} V/cm; drift speed: {drift:.3e} cm/s")
print(f"drift speed/sound speed: {drift / (speed_l * 100):.4f}")
print("all assertions hold")
```

Running it gives:

```
LATTICE MODEL (energies in units of hop_x, hbar = 1)
hoppings x, y, diagonal: 1.0, 0.6, 0.3
shell energy: -2.0; contour points: 161
site shift, bond changes x, y: 0.8, 0.5, -0.3
neighbour shift of extended impurity: 0.4
largest/smallest total rate, compact: 5.233
compact: change of W under k'->-k' / max W: 0.00e+00
compact: largest relative in-scattering of odd g: 4.43e-16
compact: error of total-rate distribution: 5.63e-16
compact: total-rate/full conductivity xx, yy: 1.0000, 1.0000
extended: change of W under k'->-k' / max W: 1.00e+00
extended: largest relative in-scattering of odd g: 7.91e-01
extended: error of total-rate distribution: 6.08e-01
extended: total-rate/full conductivity xx, yy: 0.4764, 0.3603
SIX STATES WITHOUT RECIPROCITY (dimensionless)
velocities: [ 1.  -1.   0.4 -0.4 -0.7  0.7]
in-scattering of this odd distribution: [-1.1 -1.1  1.7  1.7 -0.6 -0.6]
even part of full solution: [-0.1833 -0.1833  0.2833  0.2833 -0.1    -0.1   ]
current, full and total-rate: 1.650000, 1.650000
SILICON ELECTRONS (rough typical parameters)
temperature: 100 K; kT: 8.617 meV
masses long., transv.: 0.92, 0.19 m0
masses density, conductivity: 0.3214, 0.2583 m0
deformation potential: 9.0 eV
mass density: 2.33 g/cm3
sound speeds long., transv.: 9.00e+05, 5.40e+05 cm/s
total rate at E = kT: 3.2594e+11 1/s
lifetime at kT, energy-weighted mean: 3.068, 2.308 ps
mobility long., transv.: 4412, 21365 cm2/Vs
mobility averaged over valleys: 15714 cm2/Vs
same from full matrices: 15714 cm2/Vs
NEGLECTED EFFECTS
directional potentials Xi_d, Xi_u: 1.0, 9.0 eV
then total-rate/full mobility long., transv.: 1.22, 0.88
backscattering phonon energy / kT: 0.371
inelastic/elastic total rate at kT: 0.980
intervalley: 62 meV, 1.1e+09 eV/cm, 1 final valleys
intervalley: 47 meV, 2.0e+08 eV/cm, 4 final valleys
intervalley: 19 meV, 3.0e+07 eV/cm, 4 final valleys
these three modes/acoustic rate at kT: 0.0305
donors: 1e+13 1/cm3; permittivity: 11.7
Born donor momentum-loss/acoustic rate at kT: 0.0105
Born donor total/acoustic rate at kT: 77.3
Born donor total/momentum-loss rate at kT: 7368
electron density/band density: 1.9e-06
nonparabolicity 0.5 1/eV, times kT: 0.0043
field: 1.0 V/cm; drift speed: 1.571e+04 cm/s
drift speed/sound speed: 0.0175
all assertions hold
```
